# Curling nucleation in an infinite cylinder magnetized along its easy axis: a numerical check

```python
"""Curling nucleation in an infinite cylinder magnetized along its easy axis.

Result under test (SI, H positive along the initial magnetization):
    H_n = -2 K1/(mu0 Ms) - 2 A q^2/(mu0 Ms R^2),   J1'(q) = 0, q = 1.841...
A: exchange constant, K1 and K2: anisotropy constants of sin^2 and sin^4,
Ms: saturation magnetization, R: radius, l: sqrt(2A/(mu0 Ms^2)).
Reduced units: length R, field Ms, energy density mu0 Ms^2/2, eps=(l/R)^2.
A mode has angular order nu and axial wavenumber k (in units of 1/R).
Its stiffness is exchange plus stray-field energy; the uniform state fails
when -H/Ms exceeds 2 K1/(mu0 Ms^2) plus the lowest stiffness.
"""
from functools import lru_cache

import numpy as np
import sympy as sp
from scipy.constants import mu_0, k as k_boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv, jnp_zeros, jv, kv, kvp

# Rough values in the regime of hcp cobalt, c axis along the wire
A = 28e-12
Ms = 1.4e6
K1 = 450e3
K2_rough = 150e3
R = 25e-9
length = 1000e-9
temperature = 300.0

q = jnp_zeros(1, 1)[0]
l_ex = np.sqrt(2 * A / (mu_0 * Ms**2))
eps = (l_ex / R)**2
h_aniso = 2 * K1 / (mu_0 * Ms**2)
B_aniso = 2 * K1 / Ms
B_exchange = 2 * A * q**2 / (Ms * R**2)
B_nuc = B_aniso + B_exchange
h_nuc = B_nuc / (mu_0 * Ms)

nodes, weights = np.polynomial.legendre.leggauss(48)
x = 0.5 * (nodes + 1)
w = 0.5 * weights
wx = w * x


@lru_cache(maxsize=None)
def radial_basis(order, count):
    """Regular polynomials x^order P_n(2x^2-1) and their derivatives."""
    values, slopes = [], []
    for n in range(count):
        p = np.polynomial.legendre.Legendre.basis(n)
        s = 2 * x**2 - 1
        values.append(x**order * p(s))
        slope = x**order * p.deriv()(s) * 4 * x
        if order > 0:
            slope = slope + order * x**(order - 1) * p(s)
        slopes.append(slope)
    return np.array(values), np.array(slopes)


def lowest_stiffness(eps_value, nu, k, count=7):
    """Variational exchange + stray field; the exterior is exact via K_nu."""
    fu, du = radial_basis(abs(nu), count + 3)
    exterior = -k * kvp(nu, k) / kv(nu, k)
    laplace = (du * wx) @ du.T + (fu * wx * (nu**2 / x**2 + k**2)) @ fu.T
    laplace = laplace + exterior * np.ones_like(laplace)
    size = 2 * count
    exchange, mass = np.zeros((size, size)), np.zeros((size, size))
    coupling = np.zeros((size, count + 3))
    # circular components (m_x -/+ i m_y)/sqrt(2) have orders nu -/+ 1
    for block, sign in enumerate((1, -1)):
        order = abs(nu - sign)
        f, d = radial_basis(order, count)
        part = slice(block * count, (block + 1) * count)
        exchange[part, part] = ((d * wx) @ d.T
                                + (f * wx * (order**2 / x**2 + k**2)) @ f.T)
        mass[part, part] = (f * wx) @ f.T
        coupling[part] = (f * wx) @ (du + sign * nu * fu / x).T / np.sqrt(2)
    stray = coupling @ np.linalg.solve(laplace, coupling.T)
    total = eps_value * exchange + stray
    return eigh(0.5 * (total + total.T), mass, eigvals_only=True)[0]


def buckling(eps_value):
    """Lowest stiffness of angular order 1 and its axial wavenumber."""
    grid = np.linspace(0.05, 3.0, 40)
    best = grid[np.argmin([lowest_stiffness(eps_value, 1, k) for k in grid])]
    found = minimize_scalar(lambda k: lowest_stiffness(eps_value, 1, k),
                            bounds=(max(0.01, best - 0.1), best + 0.1),
                            method="bounded")
    return found.fun, found.x


# Full Brown torque on a small curling field, by symbolic differentiation
X, Y, amp, field = sp.symbols("X Y amp field", real=True)
rho = sp.sqrt(X**2 + Y**2)
angle = amp * sp.besselj(1, q * rho)
m = sp.Matrix([-Y / rho * sp.sin(angle), X / rho * sp.sin(angle),
               sp.cos(angle)])
effective = eps * (m.diff(X, 2) + m.diff(Y, 2))
effective = effective + sp.Matrix([0, 0, h_aniso * m[2] + field])
magnetization_at = sp.lambdify((X, Y, amp, field), list(m), "scipy")
effective_at = sp.lambdify((X, Y, amp, field), list(effective), "scipy")


def torque_per_amplitude(h):
    point = (0.4, 0.3, 1e-3, -h)
    torque = np.cross(np.array(magnetization_at(*point), dtype=float),
                      np.array(effective_at(*point), dtype=float))
    return np.linalg.norm(torque) / 1e-3


torque_at = torque_per_amplitude(h_nuc)
torque_off = torque_per_amplitude(1.01 * h_nuc)
assert torque_at < 1e-5 and torque_off > 1e-3

# Curling stiffness, coherent limit and buckling trial from the Galerkin model
for k in (0.01, 0.5, 1.0):
    assert np.isclose(lowest_stiffness(eps, 0, k), eps * (q**2 + k**2),
                      rtol=1e-7)
assert abs(lowest_stiffness(0.3, 1, 1e-3) - 0.5) < 1e-5
trial = 50 * 0.6**2 + iv(1, 0.6) * kv(1, 0.6)
assert abs(lowest_stiffness(50, 1, 0.6) - trial) < 1e-3

# No other order lies below curling in this wire
neumann = [jnp_zeros(n, 1)[0] for n in range(0, 8)]
assert min(neumann) == neumann[1]
for nu in (1, 2, 3, 4):
    for k in (0.01, 0.3, 0.8, 1.3, 1.9, 3.0):
        assert lowest_stiffness(eps, nu, k) > eps * q**2
buckle, k_buckle = buckling(eps)
assert buckle > eps * q**2

# Crossover with the full buckling mode
eps_cross = brentq(lambda e: buckling(e)[0] - e * q**2, 0.08, 0.15,
                   xtol=1e-9)
ratio_cross = 1 / np.sqrt(eps_cross)
ratio_coherent = np.sqrt(2) * q
assert ratio_cross > ratio_coherent
assert buckling(0.8 * eps_cross)[0] > 0.8 * eps_cross * q**2
assert buckling(1.2 * eps_cross)[0] < 1.2 * eps_cross * q**2

# Quartic energy of the curling amplitude (edge angle) and threshold K2
shape = jv(1, q * x) / jv(1, q)
F2 = np.sum(wx * shape**2)
F4 = np.sum(wx * shape**4)
F4x = np.sum(w * shape**4 / x)


def quartic(K2):
    return ((K2 - K1 / 4) * F4
            + A / R**2 * (q**2 * F4 / 12 - F4x / 3))


K2_threshold = K1 / 4 + A / R**2 * (F4x / (3 * F4) - q**2 / 12)
assert quartic(0.0) < 0 < quartic(K2_rough)

# Nonlinear gradient flow of the complete curling energy
theta_f, theta_d = radial_basis(1, 10)
inverse_mass = np.linalg.inv((theta_f * wx) @ theta_f.T)
slope_matrix = eps * (theta_d * wx) @ theta_d.T


def mean_mz(c):
    return 2 * np.sum(wx * np.cos(c @ theta_f))


def reversed_event(_, c):
    return mean_mz(c) + 0.75


reversed_event.terminal = True


def relax(field_ratio, K2):
    """Edge angle and mean m_z reached from a 0.01 rad disturbance.

    The run stops early if the mean m_z falls to -0.75.
    """
    h = -field_ratio * h_nuc
    k2 = 2 * K2 / (mu_0 * Ms**2)
    calls = [0]

    def flow(_, c):
        calls[0] += 1
        if calls[0] > 40000:
            raise RuntimeError("gradient flow needs too many evaluations")
        theta = c @ theta_f
        s, co = np.sin(theta), np.cos(theta)
        local = ((eps / x**2 + h_aniso) * s * co
                 + 2 * k2 * s**3 * co + h * s)
        return -inverse_mass @ (theta_f @ (wx * local) + slope_matrix @ c)

    def jacobian(_, c):
        theta = c @ theta_f
        s, co = np.sin(theta), np.cos(theta)
        local = ((eps / x**2 + h_aniso) * (co**2 - s**2)
                 + 2 * k2 * (3 * s**2 * co**2 - s**4) + h * co)
        return -inverse_mass @ ((theta_f * wx * local) @ theta_f.T
                                + slope_matrix)

    start = np.zeros(10)
    start[0] = 0.01
    run = solve_ivp(flow, (0, 1e5), start, method="BDF", jac=jacobian,
                    events=reversed_event, rtol=1e-6, atol=1e-9)
    assert run.success
    end = run.y[:, -1]
    return np.sum(end), mean_mz(end)


excess = 5e-4
edge_below, mz_below = relax(1 - excess, 0.0)
edge_above, mz_above = relax(1 + excess, 0.0)
edge_K2, mz_K2 = relax(1 + excess, K2_rough)
edge_K2_theory = np.sqrt(0.5 * Ms * excess * B_nuc * F2
                         / (2 * quartic(K2_rough)))
assert abs(edge_below) < 1e-5
assert mz_above < -0.7
assert abs(edge_K2 / edge_K2_theory - 1) < 0.05

# Flat ends: axial field of uniformly charged end discs, by quadrature


def disc_factor(distance):
    d = distance / R
    return quad(lambda r: 0.5 * d * r / (d * d + r * r)**1.5, 0, 1)[0]


assert np.isclose(disc_factor(R), 0.5 * (1 - 1 / np.sqrt(2)))
B_centre = 2 * disc_factor(length / 2) * mu_0 * Ms
B_end = (0.5 + disc_factor(length)) * mu_0 * Ms

# Tilted field on one uniform moment: largest field before it must reverse
tilt = np.radians(2.0)
moment = np.linspace(1e-4, np.pi / 2, 200001)
tilt_factor = np.max(np.sin(moment) * np.cos(moment) / np.sin(moment + tilt))

# Thermal scale: localized curling nucleus with a barrier of 25 kT, K2 = 0
area = 2 * np.pi * R**2
P = A * area * F2
Q = -quartic(0.0) * area
barrier = 25 * k_boltzmann * temperature
D = (3 * Q * barrier / (4 * np.sqrt(P)))**(2 / 3)
B_thermal = 2 * D / (Ms * area * F2)
peak = np.sqrt(D / Q)
width = np.sqrt(P / D)


def nucleus_density(z):
    a = peak / np.cosh(z)
    da = -a * np.tanh(z) / width
    return (P * da**2 + D * a**2 - Q * a**4) * width / barrier


assert np.isclose(quad(nucleus_density, -30, 30, points=[0])[0], 1, rtol=1e-6)

print(f"Exchange constant A: {A*1e12:.0f} pJ/m (rough)")
print(f"Saturation magnetization Ms: {Ms/1e3:.0f} kA/m (rough)")
print(f"Anisotropy constant K1: {K1/1e3:.0f} kJ/m^3 (rough)")
print(f"Wire radius R: {R*1e9:.0f} nm")
print(f"First zero q of J1': {q:.6f}; q squared: {q*q:.6f}")
print(f"Exchange length l: {l_ex*1e9:.3f} nm")
print(f"eps = (l/R)^2: {eps:.5f}")
print(f"mu0 Ms: {mu_0*Ms:.4f} T")
print(f"Anisotropy part of mu0|H_n|: {B_aniso:.4f} T")
print(f"Exchange part of mu0|H_n|: {B_exchange:.4f} T")
print(f"Curling mu0|H_n|: {B_nuc:.4f} T")
print(f"Curling |H_n|: {B_nuc/mu_0/1e3:.1f} kA/m")
print(f"Galerkin curling stiffness/eps, k=0.01/R: "
      f"{lowest_stiffness(eps, 0, 0.01)/eps:.6f}")
print(f"Torque/amplitude at H_n: {torque_at:.2e} (reduced)")
print(f"Torque/amplitude at 1.01 H_n: {torque_off:.2e} (reduced)")
print(f"Coherent estimate of crossover R/l: {ratio_coherent:.4f}")
print(f"Coherent estimate of crossover R: {ratio_coherent*l_ex*1e9:.2f} nm")
print(f"Curling-buckling crossover R*/l: {ratio_cross:.4f}")
print(f"Curling-buckling crossover R*: {ratio_cross*l_ex*1e9:.2f} nm")
print(f"Coherent-rotation mu0|H_n|: {B_aniso+mu_0*Ms/2:.4f} T")
for radius in (10e-9, 15e-9, R):
    e = (l_ex / radius)**2
    value, wave = buckling(e)
    print(f"R={radius*1e9:.0f} nm: curling {B_aniso+e*q*q*mu_0*Ms:.4f} T, "
          f"buckling {B_aniso+value*mu_0*Ms:.4f} T, kR={wave:.3f}")
print(f"Field offset in nonlinear runs: {excess*100:.2f} percent")
print(f"Below H_n, K2=0: final edge angle {abs(edge_below):.1e} rad")
print(f"Above H_n, K2=0: run stopped at mean m_z {mz_above:.2f}, "
      f"edge angle {np.degrees(edge_above):.0f} deg")
print(f"Threshold K2 for continuous onset: {K2_threshold/1e3:.1f} kJ/m^3")
print(f"Rough cobalt K2 used: {K2_rough/1e3:.0f} kJ/m^3")
print(f"Above H_n with this K2: edge angle {np.degrees(edge_K2):.2f} deg")
print(f"Quartic-theory edge angle: {np.degrees(edge_K2_theory):.2f} deg")
print(f"Mean m_z with this K2: {mz_K2:.5f}")
print(f"Finite wire length: {length*1e9:.0f} nm")
print(f"Axial demagnetizing field at its centre: {B_centre*1e3:.2f} mT")
print(f"Axial demagnetizing field at flat end: {B_end:.4f} T")
print(f"Coherent switching factor for {np.degrees(tilt):.0f} deg tilt: "
      f"{tilt_factor:.3f}")
print(f"Temperature for thermal estimate: {temperature:.0f} K")
print(f"Field reduction for 25 kT barrier, K2=0: {B_thermal*1e3:.1f} mT")
print(f"Peak edge angle of thermal nucleus: {np.degrees(peak):.1f} deg")
print(f"Axial width parameter of nucleus: {width*1e9:.1f} nm")
print("all good")
```

Output:

```
Exchange constant A: 28 pJ/m (rough)
Saturation magnetization Ms: 1400 kA/m (rough)
Anisotropy constant K1: 450 kJ/m^3 (rough)
Wire radius R: 25 nm
First zero q of J1': 1.841184; q squared: 3.389958
Exchange length l: 4.768 nm
eps = (l/R)^2: 0.03638
mu0 Ms: 1.7593 T
Anisotropy part of mu0|H_n|: 0.6429 T
Exchange part of mu0|H_n|: 0.2170 T
Curling mu0|H_n|: 0.8598 T
Curling |H_n|: 684.2 kA/m
Galerkin curling stiffness/eps, k=0.01/R: 3.390058
Torque/amplitude at H_n: 1.83e-08 (reduced)
Torque/amplitude at 1.01 H_n: 2.02e-03 (reduced)
Coherent estimate of crossover R/l: 2.6038
Coherent estimate of crossover R: 12.42 nm
Curling-buckling crossover R*/l: 2.7259
Curling-buckling crossover R*: 13.00 nm
Coherent-rotation mu0|H_n|: 1.5225 T
R=10 nm: curling 1.9988 T, buckling 1.4909 T, kR=0.403
R=15 nm: curling 1.2455 T, buckling 1.4119 T, kR=0.842
R=25 nm: curling 0.8598 T, buckling 1.2600 T, kR=1.579
Field offset in nonlinear runs: 0.05 percent
Below H_n, K2=0: final edge angle 2.9e-10 rad
Above H_n, K2=0: run stopped at mean m_z -0.75, edge angle 158 deg
Threshold K2 for continuous onset: 126.8 kJ/m^3
Rough cobalt K2 used: 150 kJ/m^3
Above H_n with this K2: edge angle 5.17 deg
Quartic-theory edge angle: 5.08 deg
Mean m_z with this K2: 0.99713
Finite wire length: 1000 nm
Axial demagnetizing field at its centre: 2.20 mT
Axial demagnetizing field at flat end: 0.8799 T
Coherent switching factor for 2 deg tilt: 0.859
Temperature for thermal estimate: 300 K
Field reduction for 25 kT barrier, K2=0: 15.3 mT
Peak edge angle of thermal nucleus: 18.3 deg
Axial width parameter of nucleus: 51.2 nm
all good
```
